**Two degenerate atoms on one electrode orbital: same peak, double width**

For two identical, mutually uncoupled atoms between single-orbital wide-band electrodes, the transmission is T₂ = 4Γ_LΓ_R/[x² + (Γ_L+Γ_R)²], where x is the energy measured from the atomic level and Γ_L, Γ_R are the one-atom widths from the left and right electrodes. The program solves the Schrödinger equation by wave matching on semi-infinite chains and asserts agreement with the one-atom and two-atom formulas at selected energies, for equal and unequal widths. It also asserts that the resonance width grows in proportion to the number of atoms, for one to three atoms, and checks the decay of an electron placed on one atom by diagonalizing a long finite chain. Further assertions cover level splitting, unequal couplings, hopping between the atoms, partly shared electrode orbitals, finite bandwidth, direct tunnelling and a mean-field interaction threshold. With Γ_L = Γ_R = 0.2 eV, the output shows a peak transmission of 1 for one atom and for two, with widths of 0.400 and 0.800 eV. At 300 K the conductances are 0.954 and 0.987 in units of 2e²/h. With an electrode-orbital overlap of 0.9 instead of 1, the two-atom value rises to 1.41, which shows how strongly the result depends on a single shared orbital.

## Numerical verification

```python
"""
Result under test: two degenerate, mutually uncoupled atoms that bridge the same
single-orbital wide-band electrodes identically have the same peak transmission
as one atom (unity for equal left and right widths) and twice the resonance width.

Symbols (energies in eV, level and Fermi energy at 0):
  gam      width of one atom from ONE electrode, gam = 2 t^2 / tau
  t, tau   atom-electrode hopping, hopping inside the electrode chain
  x        electron energy measured from the atomic level
  split    level difference of the two atoms;  w_aa  hopping between the atoms
  overlap  overlap of the electrode orbitals seen by the two atoms (1 = same one)
Transmission is found by wave matching on semi-infinite chains and compared
with closed formulas for the wide-band limit.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit


def scatter(energy, h_atoms, t_left, t_right, tau, t_direct=0.0):
    """Transmission probability from the Schroedinger equation, site by site."""
    h_atoms = np.atleast_2d(np.asarray(h_atoms, float))
    t_left, t_right = np.asarray(t_left, float), np.asarray(t_right, float)
    n = len(t_left)
    z = np.exp(1j * np.arccos(-energy / (2 * tau)))
    # unknowns: reflected amplitude, transmitted amplitude, atomic amplitudes
    m = np.zeros((n + 2, n + 2), complex)
    rhs = np.zeros(n + 2, complex)
    m[0, 0], m[0, 1], m[0, 2:] = -tau / z, t_direct, t_left
    rhs[0] = tau * z
    m[1, 0], m[1, 1], m[1, 2:] = t_direct, -tau / z, t_right
    rhs[1] = -t_direct
    m[2:, 0], m[2:, 1] = t_left, t_right
    m[2:, 2:] = energy * np.eye(n) - h_atoms
    rhs[2:] = -t_left
    # least squares copes with a dark state exactly at this energy
    sol = np.linalg.lstsq(m, rhs, rcond=1e-13)[0]
    refl, trans = abs(sol[0])**2, abs(sol[1])**2
    assert abs(refl + trans - 1) < 1e-8      # current is conserved
    return trans


def t_one(x, gl, gr):
    return gl * gr / (x**2 + (gl + gr)**2 / 4)


def t_two(x, gl, gr):
    return 4 * gl * gr / (x**2 + (gl + gr)**2)


def t_overlap(x, g, s):
    return sum((g * c)**2 / (x**2 + (g * c)**2) for c in (1 + s, 1 - s))


def t_split(x, g, d):
    return 4 * g**2 * x**2 / ((x**2 - d**2 / 4)**2 + 4 * g**2 * x**2)


# ---------------- parameters of the example ----------------
t_hop, tau = 0.5, 2.5
gam = 2 * t_hop**2 / tau
temp, v_read, offset = 300.0, 0.1, 0.3
split, mismatch, w_aa, overlap = 0.05, 0.1, 0.5, 0.9
barrier, gap_nm = 1.5, 0.5
kt = const.k * temp / const.e
g0 = 2 * const.e**2 / const.h
hbar_fs = const.hbar / const.e * 1e15

# ---------------- wide-band formulas against wave matching ----------------
tau_wide = 2000.0                 # corrections are of relative order gam/tau_wide


def hop(g):
    return np.sqrt(g * tau_wide / 2)


for gl, gr in ((gam, gam), (0.3, 0.1)):
    for x in (0.0, 0.07, -0.3, 0.9):
        one = scatter(x, [[0]], [hop(gl)], [hop(gr)], tau_wide)
        two = scatter(x, np.zeros((2, 2)), [hop(gl)] * 2, [hop(gr)] * 2, tau_wide)
        assert abs(one - t_one(x, gl, gr)) < 5e-4
        assert abs(two - t_two(x, gl, gr)) < 5e-4


def full_width(n, hopping, band_hop):
    def f(x):
        return scatter(x, np.zeros((n, n)), [hopping] * n, [hopping] * n, band_hop)
    peak = f(0.0)
    assert abs(peak - 1) < 1e-8
    return 2 * brentq(lambda x: f(x) - peak / 2, 1e-3, 1.5)


widths = [full_width(n, hop(gam), tau_wide) for n in (1, 2, 3)]
for n, width in zip((1, 2, 3), widths):
    assert abs(width / (n * 2 * gam) - 1) < 1e-3

# opposite sign on one side only: complete cancellation at every energy
for x in (0.1, 0.4):
    assert scatter(x, np.zeros((2, 2)), [hop(gam)] * 2,
                   [hop(gam), -hop(gam)], tau_wide) < 1e-12

# tails: two equal amplitudes add, so the ratio approaches four
tail = [scatter(20.0, np.zeros((n, n)), [hop(gam)] * n, [hop(gam)] * n, tau_wide)
        for n in (1, 2)]
assert abs(tail[1] / tail[0] - 4) < 0.01

# ---------------- decay of an electron placed on one atom ----------------
tau_t, sites = 50.0, 400
dim = 2 * sites + 2
h = np.zeros((dim, dim))
for start in (2, 2 + sites):
    for j in range(start, start + sites - 1):
        h[j, j + 1] = h[j + 1, j] = -tau_t
    for atom in (0, 1):
        h[atom, start] = h[start, atom] = -np.sqrt(gam * tau_t / 2)
vals, vecs = np.linalg.eigh(h)
for time in (1.0, 3.0, 6.0):      # in hbar/eV, before echoes from the chain ends
    stay = abs(np.sum(vecs[0]**2 * np.exp(-1j * vals * time)))**2
    assert abs(stay - ((1 + np.exp(-2 * gam * time)) / 2)**2) < 0.01

# ---------------- finite bandwidth ----------------
band_widths = [full_width(n, t_hop, tau) for n in (1, 2)]
for n, width in zip((1, 2), band_widths):
    a = n * t_hop**2 / tau**2
    assert abs(width - 4 * tau * np.sin(np.arctan(a / (1 - a)))) < 1e-7

# ---------------- level splitting ----------------
h_split = np.diag([split / 2, -split / 2])


def f_split(x):
    return scatter(x, h_split, [hop(gam)] * 2, [hop(gam)] * 2, tau_wide)


assert f_split(0.0) < 1e-12
for x in (0.002, 0.03, 0.3):
    assert abs(f_split(x) - t_split(x, gam, split)) < 5e-4
dip = 2 * (np.sqrt(gam**2 + split**2 / 4) - gam)
dip_num = 2 * brentq(lambda x: f_split(x) - 0.5, 1e-6, split / 2)
assert abs(dip_num / dip - 1) < 2e-3

# ---------------- unequal couplings at equal levels ----------------
u_l = np.sqrt(gam) * np.array([1, 1 + mismatch])
u_r = u_l[::-1].copy()


def t_mismatch(x):
    """Wide-band transmission for coupling vectors u_l, u_r."""
    x = np.atleast_1d(x)
    m = x[:, None, None] * np.eye(2) + 0.5j * (np.outer(u_l, u_l) + np.outer(u_r, u_r))
    return abs(np.einsum('i,nij,j->n', u_l, np.linalg.inv(m), u_r))**2


chain_scale = np.sqrt(tau_wide / 2)
for x in (0.0, 0.001, 0.05, 0.4):
    num = scatter(x, np.zeros((2, 2)), u_l * chain_scale, u_r * chain_scale, tau_wide)
    assert abs(num - t_mismatch(x)[0]) < 5e-4
assert t_mismatch(0.0)[0] < 1e-12

# ---------------- hopping between the atoms ----------------
h_pair = np.array([[0, -w_aa], [-w_aa, 0]])
for x in (-w_aa, 0.0, 0.2):
    num = scatter(x, h_pair, [hop(gam)] * 2, [hop(gam)] * 2, tau_wide)
    assert abs(num - t_two(x + w_aa, gam, gam)) < 5e-4
t_pair = t_two(w_aa, gam, gam)

# ---------------- more than one electrode orbital ----------------
g_mat = gam * np.array([[1, overlap], [overlap, 1]])
for x in (0.0, 0.01, 0.2):
    green = np.linalg.inv(x * np.eye(2) + 1j * g_mat)
    trace = np.trace(g_mat @ green @ g_mat @ green.conj().T).real
    assert abs(trace - t_overlap(x, gam, overlap)) < 1e-10

# ---------------- direct tunnelling between the electrodes ----------------
kappa = np.sqrt(2 * const.m_e * barrier * const.e) / const.hbar * 1e-9
t_dir = np.exp(-2 * kappa * gap_nm)
ratio = (1 - np.sqrt(1 - t_dir)) / np.sqrt(t_dir)
assert abs(scatter(0.0, [[0]], [0.0], [0.0], tau, ratio * tau) - t_dir) < 1e-10
t_with_direct = scatter(0.0, np.zeros((2, 2)), [t_hop] * 2, [t_hop] * 2,
                        tau, ratio * tau)
assert abs(t_with_direct - 1 / (1 + ratio**2)) < 1e-8

# ---------------- interaction threshold of one atom, mean field ----------------
u_crit = np.pi * gam


def moment(u):
    mom = 0.5
    for _ in range(250):
        occ = []
        for sign in (1, -1):
            level = -sign * u * mom / 2
            occ.append(quad(lambda e: gam / np.pi / ((e - level)**2 + gam**2),
                            -np.inf, 0)[0])
        mom = occ[0] - occ[1]
    return mom


m_below, m_above = moment(0.9 * u_crit), moment(1.1 * u_crit)
assert abs(m_below) < 1e-4 and m_above > 0.1

# ---------------- temperature and read voltage ----------------
grid = np.linspace(-1.2, 1.2, 60000)          # even count: skips the level itself
step = grid[1] - grid[0]
f = expit(-grid / kt)
thermal = f * (1 - f) / kt
assert abs(np.sum(thermal) * step - 1) < 1e-8


def warm(values):
    return np.sum(values * thermal) * step


window = expit(-(grid - v_read / 2) / kt) - expit(-(grid + v_read / 2) / kt)


def current_ua(values):
    return g0 * np.sum(values * window) * step * 1e6


one_grid, two_grid = t_one(grid, gam, gam), t_two(grid, gam, gam)
warm_one, warm_two = warm(one_grid), warm(two_grid)
# leading low-temperature correction, good to its own next order
for val, half in ((warm_one, gam), (warm_two, 2 * gam)):
    lead = np.pi**2 / 3 * (kt / half)**2
    assert abs(1 - val - lead) < 10 * lead**2

# ---------------- output ----------------
print(f"atom-electrode hopping t = {t_hop:.2f} eV")
print(f"electrode chain hopping tau = {tau:.2f} eV")
print(f"electrode half bandwidth = {2*tau:.2f} eV")
print(f"one-atom width per electrode = {gam:.3f} eV")
print(f"temperature = {temp:.0f} K, kT = {kt:.5f} eV")
print(f"read voltage = {v_read:.2f} V")
print(f"conductance quantum 2e^2/h = {g0*1e6:.3f} uS")
print(f"its resistance = {1e-3/g0:.3f} kOhm")
print(f"peak T, one atom = {t_one(0, gam, gam):.4f}")
print(f"peak T, two atoms = {t_two(0, gam, gam):.4f}")
print(f"FWHM by wave matching, 1 atom = {widths[0]:.4f} eV")
print(f"FWHM by wave matching, 2 atoms = {widths[1]:.4f} eV")
print(f"FWHM by wave matching, 3 atoms = {widths[2]:.4f} eV")
print(f"peak T for widths 0.3/0.1 eV, 1 atom = {t_one(0, .3, .1):.4f}")
print(f"peak T for widths 0.3/0.1 eV, 2 atoms = {t_two(0, .3, .1):.4f}")
print(f"lifetime, one atom = {hbar_fs/(2*gam):.3f} fs")
print(f"lifetime, bright state = {hbar_fs/(4*gam):.3f} fs")
print(f"energy offset = {offset:.2f} eV")
print(f"T at offset, one atom = {t_one(offset, gam, gam):.4f}")
print(f"T at offset, two atoms = {t_two(offset, gam, gam):.4f}")
print(f"tail ratio T2/T1 at 20 eV, wide band = {tail[1]/tail[0]:.4f}")
print(f"warm conductance, one atom = {warm_one:.4f} x 2e^2/h")
print(f"warm conductance, two atoms = {warm_two:.4f} x 2e^2/h")
print(f"read current, one atom = {current_ua(one_grid):.3f} uA")
print(f"read current, two atoms = {current_ua(two_grid):.3f} uA")
print(f"finite band FWHM, one atom = {band_widths[0]:.4f} eV")
print(f"finite band FWHM, two atoms = {band_widths[1]:.4f} eV")
print(f"finite band width ratio = {band_widths[1]/band_widths[0]:.4f}")
print(f"level splitting = {split:.3f} eV")
print(f"dip width from splitting = {dip*1e3:.3f} meV")
print(f"warm G with splitting = {warm(t_split(grid, gam, split)):.4f} x 2e^2/h")
print(f"crossed coupling mismatch = {mismatch*100:.0f} %")
print(f"warm G with mismatch = {warm(t_mismatch(grid)):.4f} x 2e^2/h")
print(f"atom-atom hopping = {w_aa:.2f} eV")
print(f"T at Fermi level with that hopping = {t_pair:.4f}")
print(f"electrode orbital overlap s = {overlap:.2f}")
print(f"peak T with that overlap = {t_overlap(0, gam, overlap):.4f}")
print(f"warm G with overlap = {warm(t_overlap(grid, gam, overlap)):.4f} x 2e^2/h")
print(f"barrier = {barrier:.2f} eV, gap = {gap_nm:.2f} nm")
print(f"tunnelling decay constant = {kappa:.3f} 1/nm")
print(f"direct tunnelling probability = {t_dir:.3e}")
print(f"T at Fermi level with direct path = {t_with_direct:.6f}")
print(f"one-atom interaction threshold U = {u_crit:.4f} eV")
print(f"moment at 0.9 of threshold = {abs(m_below):.4f} Bohr magneton")
print(f"moment at 1.1 of threshold = {m_above:.4f} Bohr magneton")
print("success")
```

Running it gives:

```
atom-electrode hopping t = 0.50 eV
electrode chain hopping tau = 2.50 eV
electrode half bandwidth = 5.00 eV
one-atom width per electrode = 0.200 eV
temperature = 300 K, kT = 0.02585 eV
read voltage = 0.10 V
conductance quantum 2e^2/h = 77.481 uS
its resistance = 12.906 kOhm
peak T, one atom = 1.0000
peak T, two atoms = 1.0000
FWHM by wave matching, 1 atom = 0.4000 eV
FWHM by wave matching, 2 atoms = 0.8001 eV
FWHM by wave matching, 3 atoms = 1.2002 eV
peak T for widths 0.3/0.1 eV, 1 atom = 0.7500
peak T for widths 0.3/0.1 eV, 2 atoms = 0.7500
lifetime, one atom = 1.646 fs
lifetime, bright state = 0.823 fs
energy offset = 0.30 eV
T at offset, one atom = 0.3077
T at offset, two atoms = 0.6400
tail ratio T2/T1 at 20 eV, wide band = 3.9992
warm conductance, one atom = 0.9539 x 2e^2/h
warm conductance, two atoms = 0.9870 x 2e^2/h
read current, one atom = 7.269 uA
read current, two atoms = 7.610 uA
finite band FWHM, one atom = 0.4163 eV
finite band FWHM, two atoms = 0.8663 eV
finite band width ratio = 2.0809
level splitting = 0.050 eV
dip width from splitting = 3.113 meV
warm G with splitting = 0.9482 x 2e^2/h
crossed coupling mismatch = 10 %
warm G with mismatch = 0.9551 x 2e^2/h
atom-atom hopping = 0.50 eV
T at Fermi level with that hopping = 0.3902
electrode orbital overlap s = 0.90
peak T with that overlap = 2.0000
warm G with overlap = 1.4065 x 2e^2/h
barrier = 1.50 eV, gap = 0.50 nm
tunnelling decay constant = 6.275 1/nm
direct tunnelling probability = 1.884e-03
T at Fermi level with direct path = 0.999529
one-atom interaction threshold U = 0.6283 eV
moment at 0.9 of threshold = 0.0000 Bohr magneton
moment at 1.1 of threshold = 0.3295 Bohr magneton
success
```
